# Linear Screening Length of a Doped Parabolic-Band Semiconductor at Arbitrary Degeneracy: a numerical check

```python
"""
Result under test: the linear screening length of a parabolic-band n-type
semiconductor with fixed uniform donors is
    lambda^2 = eps*kT / (q^2 * Nc * F_{-1/2}(eta)),   N = Nc*F_{1/2}(eta).
F_j is the Fermi-Dirac integral divided by Gamma(j+1), eta = (EF-Ec)/kT,
Nc the effective density of states, eps the permittivity, N the donor density.
Also tested: both limits, nonlinear surface field, nonlocality, exchange.
SI units inside; printed units are stated on each line.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, gamma

q, hbar, kB = const.e, const.hbar, const.k
mass_ratio, eps_r, donors, temperature = 0.07, 13.0, 2e24, 300.0
mass, eps = mass_ratio * const.m_e, eps_r * const.epsilon_0
kT = kB * temperature

# Substitution x = t^2 makes the integrands even and smooth in t.
dt = 0.01
t = (np.arange(1200) + 0.5) * dt


def fermi(j, eta):
    """Normalized Fermi-Dirac integral, j > -1."""
    f = expit(np.asarray(eta)[..., None] - t**2)
    return 2 / gamma(j + 1) * dt * (f @ t**(2 * j + 1))


def fermi_minus_three_half(eta):
    """Derivative of F_{-1/2} with respect to eta."""
    f = expit(eta - t**2)
    return 2 / np.sqrt(np.pi) * dt * np.sum(f * (1 - f))


def fermi_definition(j, eta):
    """Adaptive quadrature of the definition in the energy variable x."""
    def occupation(x):
        return expit(eta - x)
    low = quad(occupation, 0, 1, weight='alg', wvar=(j, 0))[0]
    high = quad(lambda x: x**j * occupation(x), 1, max(eta, 0) + 45,
                epsabs=1e-12, epsrel=1e-12, limit=300)[0]
    return (low + high) / gamma(j + 1)


def band_density(T, m=mass):
    return 2 * (m * kB * T / (2 * np.pi * hbar**2))**1.5


def screening(density, T):
    """Return eta, lambda, Debye length, Thomas-Fermi length."""
    nc = band_density(T)
    eta = brentq(lambda e: float(fermi(0.5, e)) * nc / density - 1,
                 -40, 110, xtol=1e-13, rtol=1e-14)
    length = np.sqrt(eps * kB * T / (q**2 * nc * fermi(-0.5, eta)))
    debye = np.sqrt(eps * kB * T / (q**2 * density))
    e_fermi = hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * mass)
    thomas = np.sqrt(2 * eps * e_fermi / (3 * q**2 * density))
    return eta, length, debye, thomas


# Fermi integrals, their derivative, and the f(1-f) form.
for e in (-3.0, 2.9, 10.0):
    for j in (-0.5, 0.5):
        assert abs(fermi(j, e) / fermi_definition(j, e) - 1) < 1e-7
    step = 1e-3
    slope = (fermi_definition(0.5, e + step)
             - fermi_definition(0.5, e - step)) / (2 * step)
    assert abs(slope / fermi_definition(-0.5, e) - 1) < 1e-5
    f = expit(e - t**2)
    partly_filled = 4 / np.sqrt(np.pi) * dt * np.sum(t**2 * f * (1 - f))
    assert abs(partly_filled / fermi_definition(-0.5, e) - 1) < 1e-7

eta, lam, debye, thomas = screening(donors, temperature)
Nc = band_density(temperature)
Fp, Fm = float(fermi(0.5, eta)), float(fermi(-0.5, eta))
Fm3 = fermi_minus_three_half(eta)
k_thermal = np.sqrt(2 * mass * kT) / hbar


def counted_density(level):
    """Electron density and its eta-derivative by counting k states."""
    f = expit(np.asarray(level)[..., None] - t**2)
    scale = k_thermal**3 / np.pi**2 * dt
    return scale * (f @ t**2), scale * ((f * (1 - f)) @ t**2)


assert abs(counted_density(eta)[0] / donors - 1) < 1e-10

# Dilute and degenerate expansions of R = F_{1/2}/F_{-1/2}.
dilute = float(fermi(0.5, -5.0))
R_dilute = dilute / float(fermi(-0.5, -5.0))
assert abs((R_dilute - 1) / (dilute / np.sqrt(8)) - 1) < 0.01
dense = float(fermi(0.5, 30.0))
R_dense = dense / float(fermi(-0.5, 30.0))
eta_zero = (0.75 * np.sqrt(np.pi) * dense)**(2 / 3)
R_series = 2 * eta_zero / 3 * (1 + np.pi**2 / (12 * eta_zero**2))
assert abs(R_dense / R_series - 1) < 1e-4
cold = screening(donors, 10.0)
assert abs(cold[1] / cold[3] - 1) < 1e-4


def solve_bending(surface_potential):
    """Newton solution of the full nonlinear Poisson equation."""
    x = np.linspace(0, 14 * lam, 1501)
    h = x[1]
    psi = surface_potential * np.exp(-x / lam)
    psi[-1] = 0
    for _ in range(50):
        n, dn = counted_density(eta + q * psi[1:-1] / kT)
        residual = ((psi[2:] - 2 * psi[1:-1] + psi[:-2])
                    - h**2 * q / eps * (n - donors))
        bands = np.ones((3, len(n)))
        bands[1] = -2 - h**2 * q**2 / (eps * kT) * dn
        change = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += change
        if np.max(np.abs(change)) < 1e-8 * abs(surface_potential):
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    n0 = counted_density(eta + q * psi[0] / kT)[0]
    slope = (psi[1] - psi[0]) / h - h / 2 * q / eps * (n0 - donors)
    return x, psi, abs(slope)


def surface_field(potential):
    """Surface field magnitude from the first integral."""
    u = q * potential / kT
    bracket = float(fermi(1.5, eta + u) - fermi(1.5, eta)) - u * Fp
    return np.sqrt(2 * kT * Nc / eps * bracket)


x, psi, _ = solve_bending(1e-3 * kT / q)
i, j = np.searchsorted(x, [lam, 4 * lam])
lam_measured = (x[j] - x[i]) / np.log(psi[i] / psi[j])
assert abs(lam_measured / lam - 1) < 3e-4
fields = []
for potential in (-0.1, -0.01, 0.01, 0.1):
    numerical = solve_bending(potential)[2]
    assert abs(numerical / surface_field(potential) - 1) < 1e-3
    fields.append((potential, numerical, abs(potential) / lam))
u = 0.05
ratio_up = surface_field(u * kT / q) * lam / (u * kT / q)
ratio_down = surface_field(-u * kT / q) * lam / (u * kT / q)
odd_slope = (ratio_up - ratio_down) / (2 * u)
field_slope = Fm3 / (6 * Fm)
assert abs(odd_slope / field_slope - 1) < 0.01


def polarization_ratio(Q):
    """Static polarization over its long-wave value; Q in units k_thermal."""
    Q = max(Q, 1e-4)
    h = 0.01
    z = (np.arange(int((Q / 2 + 9) / h)) + 0.5) * h
    left = np.logaddexp(0, eta - (z - Q / 2)**2)
    right = np.logaddexp(0, eta - (z + Q / 2)**2)
    filled = dt * np.sum(expit(eta - t**2))
    return h * np.sum((left - right) / (z * Q)) / (2 * filled)


# Same ratio by thermal averaging of the zero-temperature Lindhard function.
Q_screen = 1 / (lam * k_thermal)
for Q in (Q_screen, 3.03):
    s = (np.arange(9000) + 0.5) * 0.001
    r = Q / (2 * s)
    lindhard = 0.5 + (1 - r**2) / (4 * r) * np.log(
        np.abs((1 + r) / (1 - r)) + 1e-300)
    f = expit(eta - s**2)
    weight = s**2 * f * (1 - f)
    averaged = np.sum(weight * lindhard) / np.sum(weight)
    assert abs(averaged / polarization_ratio(Q) - 1) < 1e-3

# Potential at a thin charge sheet in the bulk, nonlocal over local.
y = np.linspace(0, 30, 601)
response = np.array([polarization_ratio(v * Q_screen) for v in y])
sheet_ratio = 2 / np.pi * (simpson(1 / (y**2 + response), x=y) + 1 / y[-1])

# First-order exchange: direct average of the self-energy over k.
coulomb = q**2 / (4 * np.pi * eps)
c_exchange = coulomb * k_thermal / (2 * np.sqrt(np.pi) * kT)
h = 0.0025
a = (np.arange(2600) + 0.5) * h
b = np.arange(2600) * h
kernel = np.log(np.abs((a[:, None] + b) / (a[:, None] - b)))
self_energy = -coulomb * k_thermal / (np.pi * kT) * h * (
    kernel @ (b * expit(eta - b**2))) / a
f = expit(eta - a**2)
weight = a**2 * f * (1 - f)
shift_direct = np.sum(weight * self_energy) / np.sum(weight)
shift_formula = -c_exchange * Fm
# The staggered grid leaves an error of order h*log(2) at the log singularity.
assert abs(shift_direct / shift_formula - 1) < 3e-3
step = 1e-3
mu_slope = 1 - c_exchange * float(
    fermi(-0.5, eta + step) - fermi(-0.5, eta - step)) / (2 * step)
exchange_factor = 1 - c_exchange * Fm3
assert abs(mu_slope / exchange_factor - 1) < 1e-5
lam_exchange = lam * np.sqrt(exchange_factor)

# Nonparabolic band E(1+alpha*E) = hbar^2 k^2/(2m), at the same density.
alpha = 0.6
a_red = alpha * kT / q
energy = (np.sqrt(1 + 4 * a_red * t**2) - 1) / (2 * a_red)
scale = k_thermal**3 / np.pi**2 * dt
eta_np = brentq(lambda e: scale * np.sum(t**2 * expit(e - energy))
                / donors - 1, -10, 20)
f = expit(eta_np - energy)
lam_np = np.sqrt(eps * kT / (q**2 * scale * np.sum(t**2 * f * (1 - f))))

# Responses of an upper valley and of holes, relative to the main band.
gap, hole_mass, valley_gap, valley_mass = 1.4, 0.5, 0.3, 0.55
valley = ((valley_mass / mass_ratio)**1.5
          * float(fermi(-0.5, eta - valley_gap * q / kT)) / Fm)
holes = ((hole_mass / mass_ratio)**1.5
         * float(fermi(-0.5, -eta - gap * q / kT)) / Fm)
k_fermi = (3 * np.pi**2 * donors)**(1 / 3)
e_fermi = hbar**2 * k_fermi**2 / (2 * mass)
bohr = hbar**2 / (mass * coulomb)

print(f"mass ratio m/m0 = {mass_ratio:.2f}")
print(f"relative permittivity = {eps_r:.1f}")
print(f"donor density = {donors/1e6:.2e} cm^-3")
print(f"temperature = {temperature:.0f} K")
print(f"kT = {kT/q:.5f} eV")
print(f"Nc = {Nc/1e6:.4e} cm^-3")
print(f"N/Nc = F_1/2 = {Fp:.4f}")
print(f"eta = {eta:.4f}")
print(f"EF - Ec = {eta*kT/q:.4f} eV")
print(f"F_-1/2 = {Fm:.4f}")
print(f"F_-3/2 = {Fm3:.4f}")
print(f"R = F_1/2/F_-1/2 = {Fp/Fm:.4f}")
print(f"zero-temperature Fermi energy = {e_fermi/q:.4f} eV")
print(f"screening length = {lam*1e9:.4f} nm = {lam*1e10:.3f} angstrom")
print(f"measured Poisson decay length = {lam_measured*1e9:.4f} nm")
print(f"Debye length = {debye*1e9:.4f} nm")
print(f"Thomas-Fermi length = {thomas*1e9:.4f} nm")
for density in (1e22, 1e23, 1e24, 1e25):
    e, length, d, tf = screening(density, temperature)
    print(f"N={density/1e6:.0e} cm^-3: eta={e:.3f}, lambda={length*1e9:.3f},"
          f" Debye={d*1e9:.3f}, TF={tf*1e9:.3f} nm")
for T in (250.0, 350.0, 400.0):
    print(f"lambda at {T:.0f} K = {screening(donors, T)[1]*1e9:.4f} nm")
for potential, actual, linear in fields:
    print(f"psi_s={potential:+.2f} V: field={actual/1e8:.5f},"
          f" linear={linear/1e8:.5f} MV/cm")
print(f"field-ratio slope per unit u = {field_slope:.5f}")
print(f"polarization ratio at Q=1/lambda = {polarization_ratio(Q_screen):.4f}")
print(f"sheet potential, nonlocal/local = {sheet_ratio:.4f}")
print(f"1/kF = {1e9/k_fermi:.3f} nm")
print(f"nonparabolicity alpha = {alpha:.2f} eV^-1")
print(f"lambda with nonparabolic band = {lam_np*1e9:.4f} nm")
print(f"exchange shift = {shift_formula*kT/q:.5f} eV")
print(f"exchange coefficient c = {c_exchange:.4f}")
print(f"lambda with exchange = {lam_exchange*1e9:.4f} nm")
print(f"upper valley: offset={valley_gap:.2f} eV, mass={valley_mass:.2f} m0")
print(f"upper-valley response / main band = {valley:.3e}")
print(f"holes: gap={gap:.2f} eV, mass={hole_mass:.2f} m0")
print(f"hole response / main band = {holes:.3e}")
print(f"cube root of volume per donor N^(-1/3) = {donors**(-1/3)*1e9:.3f} nm")
print(f"donor Bohr radius = {bohr*1e9:.3f} nm")
print(f"N^(1/3) * Bohr radius = {donors**(1/3)*bohr:.3f}")
print("checks complete")
```

Printed output:

```
mass ratio m/m0 = 0.07
relative permittivity = 13.0
donor density = 2.00e+18 cm^-3
temperature = 300 K
kT = 0.02585 eV
Nc = 4.6475e+17 cm^-3
N/Nc = F_1/2 = 4.3034
eta = 2.8997
EF - Ec = 0.0750 eV
F_-1/2 = 1.8171
F_-3/2 = 0.3654
R = F_1/2/F_-1/2 = 2.3683
zero-temperature Fermi energy = 0.0827 eV
screening length = 4.6896 nm = 46.896 angstrom
measured Poisson decay length = 4.6896 nm
Debye length = 3.0474 nm
Thomas-Fermi length = 4.4500 nm
N=1e+16 cm^-3: eta=-3.831, lambda=43.260, Debye=43.096, TF=10.761 nm
N=1e+17 cm^-3: eta=-1.460, lambda=14.134, Debye=13.628, TF=7.332 nm
N=1e+18 cm^-3: eta=1.505, lambda=5.650, Debye=4.310, TF=4.995 nm
N=1e+19 cm^-3: eta=9.263, lambda=3.420, Debye=1.363, TF=3.403 nm
lambda at 250 K = 4.6118 nm
lambda at 350 K = 4.7783 nm
lambda at 400 K = 4.8753 nm
psi_s=-0.10 V: field=0.17971, linear=0.21324 MV/cm
psi_s=-0.01 V: field=0.02104, linear=0.02132 MV/cm
psi_s=+0.01 V: field=0.02159, linear=0.02132 MV/cm
psi_s=+0.10 V: field=0.23603, linear=0.21324 MV/cm
field-ratio slope per unit u = 0.03351
polarization ratio at Q=1/lambda = 0.9674
sheet potential, nonlocal/local = 1.0144
1/kF = 2.566 nm
nonparabolicity alpha = 0.60 eV^-1
lambda with nonparabolic band = 4.5038 nm
exchange shift = -0.01237 eV
exchange coefficient c = 0.2634
lambda with exchange = 4.4582 nm
upper valley: offset=0.30 eV, mass=0.55 m0
upper-valley response / main band = 2.009e-03
holes: gap=1.40 eV, mass=0.50 m0
hole response / main band = 1.750e-24
cube root of volume per donor N^(-1/3) = 7.937 nm
donor Bohr radius = 9.828 nm
N^(1/3) * Bohr radius = 1.238
checks complete
```
